QUESTION

I am writing the gradient code for a cerium oxide cluster that serves as a gate-oxide model. The basis has f functions on the cerium atoms, so the top class of two-electron integrals is (ff|ff). The energy code evaluates it by Rys quadrature with 7 roots. The roots depend on a parameter T, and T depends on the nuclear positions.

Do I have to differentiate the roots and weights? And how many roots does the gradient need, or a higher derivative?

ANSWER

No root or weight is differentiated. For total angular momentum L and an n-th geometric derivative, the integrand is a weight times a polynomial in t² of degree at most L + n, and

    N = ⌊(L + n)/2⌋ + 1

roots integrate it exactly. For (ff|ff), L = 12, so the gradient needs ⌊13/2⌋ + 1 = 7 roots. The derivation follows.

1. Premises

Hartree atomic units are used. The basis functions are real Cartesian Gaussians. The one on centre A is

    (x−Ax)^i (y−Ay)^i′ (z−Az)^i″ exp(−a|r−A|²)

and those on B, C, D have exponents b, c, d and x powers j, k, l. Exponents and powers are fixed, and each function moves with its nucleus. L is the sum of all twelve powers. The integral is

    (ab|cd) = ∫∫ g_a(r₁) g_b(r₁) (1/r₁₂) g_c(r₂) g_d(r₂) dr₁ dr₂.

A, B, C, D count as independent variables. If two functions share a nucleus, the chain rule adds their derivatives.

Abbreviations:

    p = a + b,  q = c + d,  ρ = pq/(p+q)
    P = (aA + bB)/p,  Q = (cC + dD)/q,  T = ρ|P−Q|²
    K = exp(−(ab/p)|A−B|² − (cd/q)|C−D|²)

2. Reduction to one integral over t

Start from

    1/r₁₂ = (2/√π) ∫₀^∞ exp(−u² r₁₂²) du.

At fixed u the integrand is a product of an x, a y and a z part. Take the x part and drop the index x on the centres. By the Gaussian product theorem its exponent is, apart from the x factor of K,

    −p(x₁−P)² − q(x₂−Q)² − u²(x₁−x₂)².

The matrix of this quadratic form is M = [[p+u², −u²], [−u², q+u²]]. Substitute

    s = t² = u²/(ρ+u²),  so that  u² = ρs/(1−s)  and  ρ+u² = ρ/(1−s).

Then

    det M = pq + (p+q)u² = (p+q)(ρ+u²) = pq/(1−s)
    u²/det M = s/(p+q).

The maximum (m₁, m₂) of the Gaussian solves M m = (pP, qQ). With X = P − Q this gives

    m₁ = P − qsX/(p+q)
    m₂ = Q + psX/(p+q).

Hence m₁ − m₂ = (1−s)X. The exponent at the maximum is minus

    p(m₁−P)² + q(m₂−Q)² + u²(m₁−m₂)² = ρs²X² + ρs(1−s)X² = ρsX².

The elements of ½M⁻¹ are

    V₁ = [1 − qs/(p+q)]/(2p)
    V₂ = [1 − ps/(p+q)]/(2q)
    V₁₂ = s/[2(p+q)].

Let ⟨f⟩ be the average of f(x₁,x₂) over the normalised Gaussian with this centre and matrix M, and define

    Ix(i,j,k,l) = ⟨(x₁−A)^i (x₁−B)^j (x₂−C)^k (x₂−D)^l⟩.

The x part is then Ix times its factor of K, times exp(−ρsX²), times π/√(det M) = π√((1−s)/(pq)). The three directions together supply π³(1−s)^(3/2)/(pq)^(3/2). The substitution supplies du = √ρ (1−t²)^(−3/2) dt. The powers of 1−t² cancel, and √ρ/(pq)^(3/2) = 1/(pq√(p+q)), so

    (ab|cd) = [2π^(5/2) K/(pq√(p+q))] ∫₀¹ exp(−Tt²) Ix Iy Iz dt.   (1)

3. The degree in t²

Let G = exp(−(ξ−m)ᵀM(ξ−m)) with ξ = (x₁,x₂). Its gradient is −2M(ξ−m)G, so (ξ−m)G = −½M⁻¹∇G. Multiply by a polynomial f and integrate by parts. The boundary terms vanish, and the first component reads

    ⟨(x₁−m₁) f⟩ = V₁⟨∂f/∂x₁⟩ + V₁₂⟨∂f/∂x₂⟩.

With x₁−A = (x₁−m₁) + (m₁−A) this becomes the recursion

    Ix(i+1,j,k,l) = (m₁−A) Ix(i,j,k,l)
                  + V₁ [i Ix(i−1,j,k,l) + j Ix(i,j−1,k,l)]
                  + V₁₂ [k Ix(i,j,k−1,l) + l Ix(i,j,k,l−1)].   (2)

To raise j, replace m₁−A by m₁−B. To raise k or l, use m₂−C or m₂−D, put V₁₂ before the first bracket and V₂ before the second.

The start is Ix(0,0,0,0) = 1. Every coefficient in (2) is at most linear in s. By induction Ix has degree at most i+j+k+l in s = t². The same holds for y and z, so Ix Iy Iz has degree at most L.

The top power comes from the products of m₁−A, m₁−B, m₂−C and m₂−D alone. Its coefficient in Ix is (−qX/(p+q))^(i+j) (pX/(p+q))^(k+l). The bound is therefore reached when P and Q differ in all three coordinates.

4. The derivative

Differentiate the basis function before any quadrature is introduced:

    ∂/∂Ax [(x−Ax)^i exp(−a(x−Ax)²)]
      = [2a (x−Ax)^(i+1) − i (x−Ax)^(i−1)] exp(−a(x−Ax)²).

The derivative may be taken under the integral sign: for A in a bounded region the differentiated integrand is dominated by a fixed polynomial times Gaussians over r₁₂, which is integrable.

The result is a combination of two integrals of the original type with the same exponents and centres. They share p, q, P, Q, K and T, and their y and z powers are unchanged. Applying (1) to both gives

    ∂(ab|cd)/∂Ax = [2π^(5/2) K/(pq√(p+q))] ∫₀¹ exp(−Tt²) Dx Iy Iz dt   (3)

    Dx = 2a Ix(i+1,j,k,l) − i Ix(i−1,j,k,l).

One factor out of three is replaced. The dependence of K and T on A is already contained in Dx, because (3) is the derivative of the whole integral. Adding a term for the motion of the roots would count that dependence twice.

For centre B the replacement uses 2b and j, and likewise for C and D. Each further derivative repeats the step and raises the sum of the powers by at most one. After n derivatives the polynomial has degree at most L + n. Two derivatives along Ax, for instance, replace Ix by

    4a² Ix(i+2,j,k,l) − 2a(2i+1) Ix(i,j,k,l) + i(i−1) Ix(i−2,j,k,l).

For contracted functions, (3) holds for each set of four primitives. The factor 2a belongs to the primitive and stands inside the contraction sum.

5. The number of roots

With s = t² the integrals have the form

    ∫₀¹ F(s) w(s) ds,  w(s) = exp(−Ts)/(2√s) > 0,

where F is a polynomial. Let ω be the monic polynomial of degree N that is orthogonal under w to all polynomials of lower degree. Its N roots s_r are distinct and lie in (0,1). Choose weights W_r that integrate every polynomial of degree below N exactly.

If F has degree at most 2N−1, divide: F = ωh + R, with h and R of degree below N. The integral of ωh vanishes by orthogonality, and ωh is zero at every root. So

    ∫₀¹ F w ds = ∫₀¹ R w ds = Σ W_r R(s_r) = Σ W_r F(s_r).

No N-point rule is exact for all polynomials of degree 2N: the square of the product of all (s−s_r) has a positive integral, while the rule returns zero. Exactness for every polynomial of degree up to L + n thus requires 2N−1 ≥ L+n. The smallest such integer is N = ⌊(L+n)/2⌋ + 1.

For even L a first derivative needs no more roots than the integral itself. For odd L it needs one more.

To compute the rule, put v = 2s−1 and take the moments μ_k = ∫₀¹ (2t²−1)^k exp(−Tt²) dt. Form the N×N matrices S with elements μ_(i+j) and H with elements μ_(i+j+1), where i, j = 0…N−1. Write ω, up to a constant, as (v−v_r)g(v). Orthogonality to 1, v, …, v^(N−1) says that the coefficients of g satisfy Hg = v_r Sg. The roots are the eigenvalues of this problem.

For the weights let φ(v) = (1, v, …, v^(N−1))ᵀ and k_r(v) = φ(v_r)ᵀS⁻¹φ(v). The integral of k_r times any polynomial of degree below N is that polynomial's value at v_r. Take the polynomial that is 1 at v_r and 0 at the other roots. The integral is 1, and the rule gives W_r k_r(v_r). Hence W_r = 1/[φ(v_r)ᵀS⁻¹φ(v_r)].

6. Illustration: one (ff|ff) gradient element

The model has four cerium centres at assumed positions A = (0,0,0), B = (0,h,h), C = (h,0,h), D = (h,h,0) with h = 5 bohr. Each carries one f function of type xyz, with assumed exponents a = 0.25, b = 0.15, c = 0.3, d = 0.1 bohr⁻². All twelve powers are 1, so L = 12. Each function is normalised by (2a/π)^(3/4) (4a)^(3/2) with its own exponent.

These inputs give T = 5.7812. The seven roots and weights are

    r    s_r = t_r²    W_r
    1    0.0081409    0.17200
    2    0.072707    0.11701
    3    0.19850    0.054915
    4    0.37700    0.018415
    5    0.59016    0.0047364
    6    0.80297    0.0010498
    7    0.95829    2.0876 × 10⁻⁴

For the derivative along Ax, the sum uses

    Dx = 2a Ix(2,1,1,1) − Ix(0,1,1,1),  Iy(1,1,1,1),  Iz(1,1,1,1),

all built by recursion (2) at each root. The three ways to the same element are

    seven-root sum:                             5.5148 × 10⁻⁴ hartree/bohr
    adaptive integration of (3) over t:         5.5148 × 10⁻⁴ hartree/bohr
    central difference of (1), Ax = ±0.001 bohr:  5.5148 × 10⁻⁴ hartree/bohr

The difference quotient moves the centre and so includes the changes of K and T. Its agreement with the seven-root sum confirms that no derivative of a root is missing.

The limit of the rule shows at the next degree. For the polynomial (2t²−1)^14 the seven-root sum falls below the integral by 5.21 × 10⁻⁶. Second derivatives of (ff|ff) have degree up to 14 and take ⌊14/2⌋ + 1 = 8 roots; the gradient, with degree up to 13, takes 7.